# Form invariance of the heat equation; cylindrical and spherical cloaks

## Question

A uniform, isotropic block has thermal conductivity $k$ and volumetric heat capacity $C=\rho c$, both constant.

1. Show that a change of spatial coordinates turns the heat equation into another heat equation with altered coefficients, and find these.
2. Find the coefficients of a cylindrical shell $a<r'<b$ that leaves the temperature outside $r'=b$ as it would be in the uniform block.
3. Find the coefficients of the corresponding spherical shell.
4. Show that the outside temperature is indeed that of the uniform block.
5. Evaluate a spherical cloak in a block of a model semiconductor.

## Premises and conventions

Heat flow obeys Fourier's law with coefficients independent of temperature. In the uniform block, called the reference block,

$$C\,\partial_t T=\nabla\cdot(k\nabla T)+p ,\qquad \mathbf q=-k\nabla T, \tag{1}$$

where $p$ is the heater power per volume, continuous in space and zero for $r<b$. The field $T$ is a classical solution: it is continuous, with the continuous derivatives that (1) requires. Its gradient is bounded near $r=0$ during the time interval considered.

Points of the reference block are written $\mathbf x$ and points of the block with the cloak $\mathbf x'$. The map $\mathbf x\mapsto\mathbf x'$ does not depend on time. It is one-to-one and continuous, and it is smooth on each side of the surface $r=b$. Its Jacobian matrix is

$$J_{ij}=\frac{\partial x'_i}{\partial x_j},\qquad \det J>0 .$$

The centre (sphere) or the axis (cylinder), $r=0$, is left out of the reference region. The core $r'\le a$ is left out of the region with the cloak. A prime on a field or coefficient marks the block with the cloak; it never means a derivative. The temperature is carried along with the points:

$$T'(\mathbf x',t)=T(\mathbf x,t). \tag{2}$$

The wall $r'=a$ is adiabatic: no heat passes between shell and core.

## Solution 1: form invariance

**Integral form.** Let $\varphi(\mathbf x)$ be a continuous, piecewise smooth function that vanishes near the outer surface of the block and near $r=0$. Multiply (1) by $\varphi$ and integrate over the block. The divergence theorem gives

$$\int\varphi\,\nabla\cdot(k\nabla T)\,dV=-\int\nabla\varphi\cdot k\nabla T\,dV ,$$

because $\varphi$ vanishes at the boundaries and $\varphi k\nabla T$ is continuous across $r=b$. Hence

$$\int\left[\varphi\,C\,\partial_tT+\nabla\varphi\cdot k\nabla T-\varphi\,p\right]dV=0 . \tag{3}$$

**Change of variables.** Put $\varphi'(\mathbf x')=\varphi(\mathbf x)$. The chain rule reads

$$\frac{\partial\varphi}{\partial x_j}=\sum_i\frac{\partial x'_i}{\partial x_j}\frac{\partial\varphi'}{\partial x'_i},
\qquad\text{so}\qquad \nabla\varphi=J^{T}\nabla'\varphi' ,$$

and likewise $\nabla T=J^T\nabla'T'$. The volume elements satisfy $dV=dV'/\det J$. Since the map is independent of time, $\partial_tT=\partial_tT'$ at corresponding points. The middle term of (3) becomes

$$(J^T\nabla'\varphi')\cdot k\,(J^T\nabla'T')\,\frac{dV'}{\det J}
=\nabla'\varphi'\cdot\frac{J\,k\,J^T}{\det J}\,\nabla'T'\,dV' .$$

Equation (3) is therefore

$$\int\left[\varphi'C'\partial_tT'+\nabla'\varphi'\cdot K'\nabla'T'-\varphi'p'\right]dV'=0, \tag{4}$$

with

$$\boxed{K'=\frac{J\,k\,J^T}{\det J},\qquad C'=\frac{C}{\det J},\qquad p'=\frac{p}{\det J}} \tag{5}$$

**Return to a differential equation.** Choose $\varphi'$ to be nonzero on one side of $r'=b$ only. Integration by parts in (4) gives

$$\int\varphi'\left[C'\partial_tT'-\nabla'\cdot(K'\nabla'T')-p'\right]dV'=0 .$$

As $\varphi'$ is arbitrary there and the bracket is continuous, the bracket vanishes:

$$C'\,\partial_tT'=\nabla'\cdot(K'\nabla'T')+p' . \tag{6}$$

Now let $\varphi'$ be nonzero on the surface $r'=b$. Integration by parts on the two sides separately leaves, after use of (6),

$$\oint_{r'=b}\varphi'\,\hat{\mathbf r}\cdot\left[(K'\nabla'T')_{\rm in}-(K'\nabla'T')_{\rm out}\right]dA'=0 .$$

Since $\varphi'$ is arbitrary on the surface, the normal heat flux is continuous. The temperature is continuous by (2) and the continuity of the map. Thus $T'$ meets both interface conditions of a real, perfectly joined shell.

**Heat flux.** From (5) and the chain rule,

$$\mathbf q'=-K'\nabla'T'=-\frac{J\,k\,J^T\nabla'T'}{\det J}=\frac{J\,\mathbf q}{\det J}. \tag{7}$$

## Solution 2: the cylindrical cloak

**The map.** With $b>a>0$, take

$$r'=a+s\,r\quad(0<r\le b),\qquad s=\frac{b-a}{b}, \tag{8}$$

with the angle $\theta$ and the height $z$ unchanged, and $\mathbf x'=\mathbf x$ for $r\ge b$. At $r=b$ equation (8) gives $r'=b$, so the map is continuous. As $r\to0$, $r'\to a$. Since $s>0$, the map is one-to-one from $0<r\le b$ onto $a<r'\le b$.

**The Jacobian.** In the plane perpendicular to the axis, $x'_i=(r'/r)\,x_i$. Let $n_i=x_i/r$. Then

$$J_{ij}=\frac{r'}{r}\,\delta_{ij}+x_i\,n_j\,\frac{d}{dr}\!\left(\frac{r'}{r}\right)
=\frac{r'}{r}\,\delta_{ij}+n_in_j\left(s-\frac{r'}{r}\right),$$

where $r\,d(r'/r)/dr=dr'/dr-r'/r$ and $dr'/dr=s$ were used. Hence

$$J_{ij}=s\,n_in_j+\frac{r'}{r}\,(\delta_{ij}-n_in_j). \tag{9}$$

The matrix is symmetric. Its principal directions are radial and azimuthal, and these directions are the same at $\mathbf x$ and $\mathbf x'$. Together with the unchanged height, the principal stretches are

$$\lambda_r=s,\qquad\lambda_\theta=\frac{r'}{r},\qquad\lambda_z=1,\qquad\det J=\frac{s\,r'}{r}>0 .$$

**The coefficients.** In these directions (5) is diagonal, with entries $k\lambda_i^2/\det J$:

$$k_r=\frac{k\,s^2\,r}{s\,r'}=\frac{k\,s\,r}{r'},\qquad
k_\theta=k\,\frac{r'^2}{r^2}\,\frac{r}{s\,r'}=\frac{k\,r'}{s\,r},\qquad
k_z=\frac{k\,r}{s\,r'},\qquad C'=\frac{C\,r}{s\,r'} .$$

Equation (8) gives $s\,r=r'-a$. Substitution yields, for $a<r'<b$,

$$\boxed{\begin{aligned}
k_r&=k\,\frac{r'-a}{r'}, & k_\theta&=k\,\frac{r'}{r'-a},\\
k_z&=k\left(\frac{b}{b-a}\right)^2\frac{r'-a}{r'}, &
(\rho c)'&=\rho c\left(\frac{b}{b-a}\right)^2\frac{r'-a}{r'}.
\end{aligned}} \tag{10}$$

For a temperature independent of $z$, the coefficient $k_z$ drops out of (6). At the inner wall $k_r\to0$ and $k_\theta\to\infty$, while their product stays equal to $k^2$.

## Solution 3: the spherical cloak

Use the same radial map (8), with $r$ now the distance from the centre and both angles unchanged. The calculation leading to (9) holds with the indices running over three Cartesian directions. There are now two tangential directions with stretch $r'/r$:

$$\lambda_r=s,\qquad\lambda_t=\frac{r'}{r},\qquad\det J=s\left(\frac{r'}{r}\right)^2>0 .$$

Hence

$$k_r=\frac{k\,s^2}{s}\left(\frac r{r'}\right)^2=k\,s\left(\frac r{r'}\right)^2,\qquad
k_t=k\left(\frac{r'}{r}\right)^2\frac1s\left(\frac r{r'}\right)^2=\frac ks,\qquad
C'=\frac Cs\left(\frac r{r'}\right)^2 .$$

With $r=(r'-a)/s$ and $1/s=b/(b-a)$,

$$\boxed{\begin{aligned}
k_r&=k\,\frac{b}{b-a}\left(\frac{r'-a}{r'}\right)^2,\qquad k_t=k\,\frac{b}{b-a},\\
(\rho c)'&=\rho c\left(\frac{b}{b-a}\right)^3\left(\frac{r'-a}{r'}\right)^2 .
\end{aligned}} \tag{11}$$

The tangential conductivity is the same throughout the spherical shell and stays finite at the wall, in contrast to $k_\theta$ in (10).

## Solution 4: why the outside field is unchanged

**The transported field satisfies every condition.** Outside the shell $J$ is the unit matrix, so (5) leaves $k$, $C$ and $p$ as they were, and (2) gives $T'=T$. Inside the shell $T'$ satisfies (6) with $p'=0$. The radial component of (7) is

$$q'_r=\frac{\lambda_r\,q_r}{\det J}=
\begin{cases}(r/r')\,q_r&\text{cylinder},\\(r/r')^2\,q_r&\text{sphere}.\end{cases} \tag{12}$$

As $r'\to a$, $r\to0$. Since $\mathbf q$ is bounded near $r=0$, $q'_r\to0$, and the adiabatic condition at the wall holds.

On the outer surface of the block either the temperature or the normal heat flux is prescribed. The spherical shell lies wholly inside the block, so the map does not alter these conditions. The cylindrical shell passes through a plate whose two flat faces are insulated and perpendicular to the axis, and it stays clear of the plate's rim. On those faces (7) gives $q'_z=q_z/\det J=0$, so they remain insulated.

The initial temperature in the shell is taken to be the transported one, $T'(\mathbf x',0)=T(\mathbf x,0)$. A block and shell starting at one common temperature satisfy this.

**There is no second solution.** Consider bounded classical solutions on each side of $r'=b$ that meet the interface conditions and whose radial flux tends to zero at the wall, uniformly over the wall and over the time interval. Let $w$ be the difference of two of them with the same data, and let $\mathbf h=-K'\nabla'w$. Multiply the equation for $w$ by $w$ and integrate over the part of the block with $r'>a+\varepsilon$, where $0<\varepsilon<b-a$:

$$\frac{d}{dt}\int_{r'>a+\varepsilon}\frac{C'w^2}{2}\,dV'
=-\int_{r'>a+\varepsilon}\nabla'w\cdot K'\nabla'w\,dV'
+\oint_{r'=a+\varepsilon}w\,h_r\,dA' . \tag{13}$$

The outer surface contributes nothing, because either $w$ or the normal component of $\mathbf h$ is zero there. The interface terms at $r'=b$ cancel. The volume term on the right is not positive, since for any vector $\mathbf v$

$$\mathbf v\cdot K'\mathbf v=\frac{k\,|J^T\mathbf v|^2}{\det J}\ge0 .$$

Integrate (13) from the start, when $w=0$, to a time $\tau$:

$$\int_{r'>a+\varepsilon}\frac{C'w^2}{2}\,dV'\Bigg|_{t=\tau}\le\int_0^\tau\!\oint_{r'=a+\varepsilon}|w\,h_r|\,dA'\,dt .$$

As $\varepsilon\to0$ the right side vanishes, because $w$ is bounded and $h_r\to0$ uniformly. Since $C'>0$ in the shell and outside it, $w=0$.

The transported field belongs to this class by (12), so it is the temperature of the block with the cloak. For $r'\ge b$ it equals $T$ at all times considered. The contents of the core enter none of the conditions, so they do not affect this result.

## Solution 5: a spherical cloak in a semiconductor block

**Data.** A block of a model semiconductor has an assumed conductivity $k=$ 120 W/(m K) and an assumed volumetric heat capacity $\rho c=$ 1.6 J/(cm³ K). The core radius is $a=$ 1 mm and the outer radius of the shell is $b=$ 3 mm. Two opposite faces of the block are held at different constant temperatures, its other faces are insulated, and there are no heaters. In the reference block the steady field is

$$T=T_0+G\,r\cos\theta ,$$

with $G=$ 2 K/mm. Here $\theta$ is the polar angle from the direction of rising temperature, and the cloak is centred at $r=0$.

**Coefficients.** The stretch factor is $b/(b-a)=$ 1.50. Equation (11) gives:

| $r'$ (mm) | $k_r$ (W/(m K)) | $k_t$ (W/(m K)) | $(\rho c)'$ (J/(cm³ K)) |
|---|---|---|---|
| 1.5 | 20.0 | 180 | 0.600 |
| 2 | 45.0 | 180 | 1.35 |
| 3 (shell side) | 80.0 | 180 | 2.40 |

In all three rows the shell conducts less well than the host in the radial direction and better in the tangential directions.

**Temperature in the shell.** By (2) and (8),

$$T'=T_0+G\,\frac{b}{b-a}\,(r'-a)\cos\theta . \tag{14}$$

Direct substitution confirms that this is a steady solution. The radial part of $\nabla'\cdot(K'\nabla'T')$ is

$$\frac1{r'^2}\frac{\partial}{\partial r'}\left(r'^2k_r\frac{\partial T'}{\partial r'}\right)
=\frac{k\,G\cos\theta}{s^2r'^2}\,\frac{d}{dr'}(r'-a)^2
=\frac{2k\,G\,(r'-a)\cos\theta}{s^2r'^2},$$

and the angular part is

$$\frac{k_t}{r'^2\sin\theta}\frac{\partial}{\partial\theta}\left(\sin\theta\,\frac{\partial T'}{\partial\theta}\right)
=-\frac{2k\,G\,(r'-a)\cos\theta}{s^2r'^2} .$$

Their sum is zero. On the axis $\theta=0$ at $r'=$ 2 mm the temperature is 3.00 K above $T_0$. At $r'=b$ on the same axis it is 6.00 K above $T_0$, which equals the reference value $Gb$. On the wall $r'=a$ it is $T_0$ in every direction.

**Heat carried around the core.** On the equatorial plane $\theta=\pi/2$ the heat flux is tangential. Its magnitude is

$$|q'_\theta|=\frac{k_t}{r'}\left|\frac{\partial T'}{\partial\theta}\right|
=k\,G\left(\frac{b}{b-a}\right)^2\frac{r'-a}{r'} .$$

The power through the ring $a<r'<b$ of this plane is

$$P=\int_a^b|q'_\theta|\,2\pi r'\,dr'
=2\pi k\,G\left(\frac{b}{b-a}\right)^2\frac{(b-a)^2}{2}=\pi b^2k\,G . \tag{15}$$

This is the power that crosses the full disc of radius $b$ in the reference block. Numerically,

$$P=\pi b^2kG$$

amounts to 6.79 W. The shell carries all of it around the core.

**Heat stored in the shell.** Since $C'\,dV'=C\,dV$, the heat capacity of the whole shell is

$$\int C'\,dV'=\frac{4\pi}{3}\,b^3\,\rho c ,$$

which amounts to 0.181 J/K. It equals the heat capacity of the host ball of radius $b$ that shell and core replace.

**Result.** With the coefficients (11), the model block outside $r'=$ 3 mm keeps its uniform gradient of 2 K/mm, and a power of 6.79 W passes around the adiabatic core.